# Conductance steps of a breakdown filament modelled as a saddle-point constriction

## The decision

A transport calculation for an oxide that has broken down must first decide what the conducting path is. It may be a resistor, whose value follows from a resistivity and a cross-section. It may be a tunnel barrier, whose conductance falls exponentially, with an exponent set by the effective mass and by the height, width and shape of the barrier. Or it may be a few quantum channels, each contributing at most \(2e^2/h\), whatever the material of the path. The choice also decides whether a resistance near 13 kΩ may be read as "one open channel".

For a smooth, narrow constriction the last two descriptions are limits of one formula. Its derivation shows when the conductance rises in steps, and why an integer value alone does not prove that a step has been reached.

## The model

Near its narrowest point, the waist, the filament is described by one effective-mass band with the potential

\[
V=V_0-\tfrac12 m\omega_x^2x^2+\tfrac12 m\omega_y^2y^2+\tfrac12 m\omega_z^2z^2 .
\]

Current flows along \(x\). The potential falls away from the waist along \(x\) and confines the electron along \(y\) and \(z\). Electrons are independent and coherent, there is one band valley, and spin gives a factor 2. The electrodes absorb every arriving electron without reflection. Energies are in eV and lengths in nm, which suit an oxide better than atomic units.

Because \(V\) is a sum of functions of \(x\), \(y\) and \(z\), the wave function is a product. The transverse factors are oscillator states with quantum numbers \(n,l=0,1,2,\dots\), which leaves for the motion along \(x\) the energy

\[
\varepsilon=E-V_0-\hbar\omega_y(n+\tfrac12)-\hbar\omega_z(l+\tfrac12).
\]

Each pair \((n,l)\) is a channel, and in this potential the channels do not mix. With \(\xi=x\sqrt{m\omega_x/\hbar}\), \(p=-i\,d/d\xi\) and \(\eta=\varepsilon/\hbar\omega_x\), the kinetic term becomes \(\hbar\omega_x p^2/2\) and the potential term \(-\hbar\omega_x\xi^2/2\). The equation to solve is

\[
h f=\eta f,\qquad h=\tfrac12(p^2-\xi^2).
\]

## Incoming and outgoing variables

Define

\[
u=\frac{p+\xi}{\sqrt2},\qquad v=\frac{p-\xi}{\sqrt2}.
\]

From \([\xi,p]=i\),

\[
[u,v]=\tfrac12\left(-[p,\xi]+[\xi,p]\right)=\tfrac12(i+i)=i .
\]

In \(uv+vu\) the cross terms \(\pm(\xi p-p\xi)/2\) cancel, so \(uv+vu=p^2-\xi^2\) and

\[
h=\tfrac12(uv+vu).
\]

In the time \(\tau=\omega_xt\) the equations of motion are \(du/d\tau=-i[u,h]=u\) and \(dv/d\tau=-i[v,h]=-v\). Thus \(u\) grows and \(v\) decays.

At late times \(v\to0\), so \(p\approx\xi\) and \(u\approx\sqrt2\,\xi\). Positive \(u\) therefore means an electron leaving on the right, negative \(u\) one leaving on the left. At early times \(u\to0\), so \(p\approx-\xi\) and \(v\approx-\sqrt2\,\xi\). Positive \(v\) means an electron arriving from the left.

In the \(u\) representation \(v=-i\,d/du\), and \(h\) is of first order:

\[
-i\left(u\frac{d}{du}+\frac12\right)\varphi=\eta\varphi
\quad\Rightarrow\quad \varphi\propto|u|^{i\eta-1/2}.
\]

The coefficients for \(u>0\) and \(u<0\) are independent, because the equation is singular at \(u=0\). In the \(v\) representation \(u=i\,d/dv\), and in the same way

\[
i\left(v\frac{d}{dv}+\frac12\right)\chi=\eta\chi
\quad\Rightarrow\quad \chi\propto|v|^{-i\eta-1/2}.
\]

## These states carry unit flux

Squared amplitudes are probabilities only if the half-line states carry equal flux in real space. The transformation from \(u\) to \(\xi\) is

\[
f(\xi)=\int K\varphi(u)\,du,\qquad
K=\frac{2^{1/4}}{\sqrt{2\pi}}\,e^{i(\sqrt2u\xi-\xi^2/2-u^2/2)} .
\]

Applying \((p+\xi)/\sqrt2\) to \(K\) gives \(uK\), as required. Applying \((p-\xi)/\sqrt2\) gives \((u-\sqrt2\xi)K=i\,\partial K/\partial u\), which after integration by parts is \(-i\,d/du\) acting on \(\varphi\). The prefactor makes \(\int K^*(\xi,u')K(\xi,u)\,d\xi=\delta(u-u')\).

Take \(\varphi=u^{i\eta-1/2}\) on \(u>0\) and let \(\xi\to+\infty\). The phase of \(K\) is stationary at \(u=\sqrt2\xi\), where it equals \(2\xi^2-\xi^2/2-\xi^2=\xi^2/2\). The Gaussian integral about this point gives \(\sqrt{2\pi}\,e^{-i\pi/4}\), so the outgoing part is

\[
f\simeq2^{1/4}e^{-i\pi/4}(\sqrt2\xi)^{i\eta-1/2}e^{i\xi^2/2},\qquad |f|^2=\frac1\xi .
\]

The local momentum is the derivative of \(\xi^2/2\), that is \(\xi\), and the flux is \(\xi\cdot1/\xi=1\). For \(\xi\to-\infty\) there is no stationary point on \(u>0\), hence no outgoing wave on the left. Reflection \(\xi\to-\xi\) gives the same flux for the state on \(u<0\).

Complex conjugation reverses \(p\) and exchanges \(u\) with \(-v\). It turns the state on \(u<0\), outgoing on the left, into the state on \(v>0\), which arrives from the left with unit flux.

## The transmission

The eigenfunction of \(v=-i\,d/du\) is \(e^{iuv}/\sqrt{2\pi}\). The state arriving from the left, written in \(u\), is therefore

\[
\varphi(u)=\frac1{\sqrt{2\pi}}\int_0^\infty v^{s-1}e^{iuv}\,dv,\qquad s=\tfrac12-i\eta .
\]

For \(u>0\) turn the path to \(v=iy/u\) with \(y>0\), where the exponential decays as \(e^{-y}\). This is allowed because \(0<\mathrm{Re}\,s<1\). For \(u<0\) use \(v=-iy/|u|\). Since \(\int_0^\infty y^{s-1}e^{-y}dy=\Gamma(s)\),

\[
\varphi(u)=A_\pm|u|^{i\eta-1/2},\qquad
A_\pm=\frac{\Gamma(s)}{\sqrt{2\pi}}\,e^{\pm i\pi s/2}.
\]

The upper sign belongs to \(u>0\), transmission, and the lower to \(u<0\), reflection. As \(i\pi s/2=i\pi/4+\pi\eta/2\),

\[
|A_\pm|^2=\frac{e^{\pm\pi\eta}}{2\pi}\,|\Gamma(\tfrac12-i\eta)|^2 .
\]

The identity \(\Gamma(q)\Gamma(1-q)=\pi/\sin\pi q\) at \(q=\frac12+i\eta\) has complex conjugates on its left side and \(\sin(\pi/2+i\pi\eta)=\cosh\pi\eta\) on its right, so \(|\Gamma(\frac12-i\eta)|^2=\pi/\cosh\pi\eta\). Hence

\[
T=\frac{e^{\pi\eta}}{2\cosh\pi\eta}=\frac1{1+e^{-2\pi\varepsilon/\hbar\omega_x}},\qquad
R=\frac{e^{-\pi\eta}}{2\cosh\pi\eta}=1-T .
\]

As a test, the wave equation was integrated across the parabola at five values of \(\eta\) from \(-0.8\) to \(0.7\). It gave the same \(T\) to a relative error of \(1.0\times10^{-5}\).

Three limits show the meaning. At the barrier top \(T=1/2\). As \(\hbar\omega_x\to0\) the function becomes the classical step. Far below the top \(T\simeq e^{-2\pi|\eta|}\), which is the usual tunnelling exponential: with turning points \(\pm a\), \(a^2=2|\eta|\),

\[
2\int_{-a}^{a}\sqrt{a^2-\xi^2}\,d\xi=\pi a^2=2\pi|\eta| .
\]

## Why each channel is worth \(2e^2/h\)

In the electrode that feeds a channel, the right-moving states of one spin have density \(dk/2\pi\) per unit length and velocity \(dE/(\hbar\,dk)\). Their product is

\[
\frac{dk}{2\pi}\cdot\frac1\hbar\frac{dE}{dk}=\frac{dE}{h}.
\]

The dispersion has cancelled, and with it the mass. The left electrode fills its states with occupation \(f_L\), the right with \(f_R\), and the symmetric barrier transmits equally both ways. With two spins, and \(I\) counted positive along the electron flow,

\[
I=\frac{2e}{h}\int\sum_{n,l}T_{nl}(E)\,(f_L-f_R)\,dE .
\]

At zero temperature and small bias \(V_b\) the window has width \(eV_b\), and

\[
G=G_0\sum_{n,l}T_{nl}(E_F),\qquad G_0=\frac{2e^2}{h}=77.48\ \mu\mathrm S=\frac1{12.906\ \mathrm{k\Omega}} .
\]

The counting was tested without using it: two chains filled to different levels were joined, and the charge that crossed was followed in time. A perfect joint carried 1.0000 in units of \(e^2V_b/h\) per spin. A weak joint with \(T=0.6400\) at the centre of the energy window carried 0.6388.

So \(G_0\) is the ceiling of one spin-degenerate channel. The conductance lies on a plateau near a multiple of \(G_0\) when every channel is either nearly open or nearly closed.

## The staircase of a round filament

Let \(\omega_y=\omega_z=\omega_\perp\) and \(N=n+l\). The threshold of level \(N\) is \(\hbar\omega_\perp(N+1)\) above \(V_0\), and there are \(N+1\) ways to form \(N\). Thus

\[
\frac{G}{G_0}=\sum_{N=0}^\infty\frac{N+1}{1+\exp\{-2\pi[E_F-V_0-\hbar\omega_\perp(N+1)]/\hbar\omega_x\}} .
\]

The rises are 1, 2, 3, … quanta, and the plateaus lie near 1, 3, 6, …. If the cross-section is not round, level \(N=1\) splits by \(\hbar|\omega_y-\omega_z|\). Two single steps with a plateau between them appear once this is well above the width of a step.

That width follows from \(T=0.9\) and \(T=0.1\), which lie at \(\varepsilon=\pm(\hbar\omega_x/2\pi)\ln9\):

\[
\Delta E_{10-90}=\frac{\hbar\omega_x}{2\pi}\ln81 .
\]

Now take a path through 3 nm of SiO2 between metal electrodes, with round parameters \(m=0.5\,m_e\), \(\hbar\omega_x=0.4\) eV and \(\hbar\omega_\perp=1\) eV. The step width is \(0.0637\times4.39=0.28\) eV, well below the level spacing of 1 eV.

| \(E_F-V_0\) (eV) | \(G/G_0\) |
|---|---|
| 0 | \(1.5\times10^{-7}\) |
| 0.5 | \(3.9\times10^{-4}\) |
| 1.0 | 0.5 |
| 1.5 | 1.0004 |
| 2.0 | 2.0 |
| 2.5 | 3.0004 |
| 3.0 | 4.5 |
| 3.5 | 6.0004 |

The first entry is \(e^{-2\pi\times1/0.4}=e^{-15.7}\), a tunnelling leak. At 1.5 eV, midway between thresholds, the lowest channel misses unity by \(\delta=1/(1+e^{\pi/0.4})=3.9\times10^{-4}\), while each of the next two is open by \(\delta\). The sum is \(1-\delta+2\delta=1+\delta\).

The entry 2.0 is an integer but not a plateau. It is \(1+2\times\frac12\), one open channel and two half-open ones, in the middle of a rise. To identify a plateau one needs the slope as well as the value. The slope of \(G\) at 1.5 eV is 0.0047 of that at 1.0 eV. If \(\hbar\omega_x\) is raised to 2 eV with \(\hbar\omega_\perp\) held at 1 eV, this ratio becomes 1.36: the plateaus have vanished, though every channel still has the ceiling \(G_0\).

A lattice calculation of the whole saddle, with the transverse modes free to mix and their levels not supplied, tested the staircase at five energies from 1 to 3 eV. The largest difference in \(G/G_0\) was 0.0105.

## Finite bias

Suppose the saddle stays midway between the two electrode potentials. At zero temperature the window runs from \(E_F-eV_b/2\) to \(E_F+eV_b/2\). Put \(a=2\pi/\hbar\omega_x\) and \(\varepsilon_N=E_F-V_0-\hbar\omega_\perp(N+1)\). Since \(\ln(1+e^{a\varepsilon})/a\) has the derivative \(1/(1+e^{-a\varepsilon})\),

\[
I=\frac{2e}{h}\sum_N\frac{N+1}{a}\ln\frac{1+e^{a(\varepsilon_N+eV_b/2)}}{1+e^{a(\varepsilon_N-eV_b/2)}} .
\]

Differentiating the two limits of the integral gives

\[
\frac{dI}{dV_b}=\tfrac12\left[G(E_F+eV_b/2)+G(E_F-eV_b/2)\right].
\]

At \(E_F-V_0=1.5\) eV and 0.1 V the current is 7.75 μA, and \(I/V_b\) is still \(1.0004\,G_0\). At 1 V the window ends on two thresholds. The first channel loses \((\hbar\omega_x/2\pi)\ln2=0.044\) eV of its window and the next two gain as much each, so \(I/V_b=1.044\,G_0\) and \(I=80.9\) μA. The differential conductance is \(\frac12(2+0.5)G_0=1.25\,G_0\). At this bias it no longer counts channels. These numbers depend on the assumed position of the saddle. If the 1 V drops uniformly over the 3 nm, the field \(F\) lifts the top of the parabola by \((eF)^2/2m\omega_x^2=0.053\) eV, and \(I/V_b\) becomes \(0.97\,G_0\) and \(dI/dV_b\) becomes \(0.82\,G_0\).

## Temperature

For small bias at temperature \(\Theta\), \(f_L-f_R\simeq eV_b(-\partial f/\partial E)\), so

\[
G(\Theta)=\int G(E)\left(-\frac{\partial f}{\partial E}\right)dE .
\]

At 300 K \(k_B\Theta=0.0259\) eV, less than \(\hbar\omega_x/2\pi=0.0637\) eV, and the plateau at 1.5 eV moves only to \(1.0005\,G_0\).

The tunnelling leak is more sensitive. There \(G\propto e^{aE}\). With \(f\) as the variable of integration, \(e^{(E-E_F)/k_B\Theta}=(1-f)/f\), and the mean of \(e^{a(E-E_F)}\) is

\[
\int_0^1f^{-b}(1-f)^b\,df=\Gamma(1-b)\Gamma(1+b)=\frac{\pi b}{\sin\pi b},\qquad b=\frac{2\pi k_B\Theta}{\hbar\omega_x}<1 .
\]

Here \(b=0.41\) and the factor is 1.33, in accord with the computed rise from \(1.51\times10^{-7}\) to \(2.01\times10^{-7}\). The formula needs \(b<1\) and a Fermi level far enough below threshold for the exponential form of \(T\) to cover the energies that matter.

## Beside a real oxide

The example stands for a hard-breakdown path about a nanometre across. At \(E_F-V_0=1.5\) eV its classical waist radius is 0.68 nm, a diameter of 1.4 nm. The mass is a rough value for the SiO2 conduction band. The two curvatures are choices, since the potential inside a real path is not known independently. Metal on both sides describes a metal–SiO2–metal capacitor; an oxide on a silicon substrate is considered below.

**Shape.** The parabola cannot continue into the electrodes. The table shows \(G/G_0\) when it is cut off at the oxide faces, where it has dropped by 1.18 eV, and when the confinement also weakens as \(\hbar\omega_\perp/(1+x^2/b_w^2)\) with \(b_w=2\) nm. In both cases the confined channel continues uniformly beyond the faces, with the potential it has there. Its opening into a wide electrode is not included.

| \(E_F-V_0\) (eV) | saddle | cut | cut and widened |
|---|---|---|---|
| 0 | \(1.5\times10^{-7}\) | \(3.9\times10^{-7}\) | \(2.1\times10^{-6}\) |
| 1.5 | 1.000 | 0.997 | 1.003 |
| 2.5 | 3.000 | 2.993 | 3.013 |

At these two plateau energies \(G\) moves by less than 1 %, the leak by a factor of up to 14. The omitted opening can matter more, even for a metal. At 1.5 eV the lowest channel reaches the face with 1.68 eV of kinetic energy at \(0.5\,m_e\). An abrupt step into a free-electron metal with a Fermi energy of 7 eV then reflects about 3 % by velocity mismatch, and two coherent faces make the transmission oscillate between about 0.88 and 1. Widening lowers the transverse energy on both sides of the waist, and so lowers the barrier to be tunnelled through. Saddle parameters inferred from a leak therefore depend on the assumed shape.

**Electrodes.** Treat each electrode as a diffusive half-space outside a hemisphere of the waist radius \(r_0\). Its shells add up to \(\rho\int_{r_0}^\infty dr/2\pi r^2=\rho/2\pi r_0\). With a rough \(\rho=10^{-6}\) Ω m, both sides give 471 Ω, or 3.6 % of \(1/G_0\), in series with the filament. The same geometry, with half the power entering each side and a rough heat conductivity of 10 W/(m K), gives a heating of 9 K at 0.1 V and about 950 K at 1 V. The diffusive picture is doubtful at this size, and these figures are upper estimates, since ballistic electrons release their energy over an inelastic length rather than at \(r_0\). Release spread exponentially over 10 nm would lower the second figure to about 150 K. Either value is a warning against assuming a cold, unchanging filament at 1 V.

**Silicon.** A silicon electrode puts the assumption of reflectionless electrodes in still greater doubt. The modes offered over the waist area number \(\pi r_0^2S/(2\pi)^2\), where \(S\) is the area of the Fermi surface projected on the interface. For a sphere \(S=\pi k_F^2\), which gives \((k_Fr_0)^2/4\), or 21 for a metal with a Fermi energy of 7 eV.

Silicon has six ellipsoidal valleys, with two short half-axes \(k_t\) and a long one \(k_l=\sqrt\gamma\,k_t\), where the mass ratio \(\gamma\) is roughly 5. At density \(n_e\) each valley holds \(n_e/6=k_t^2k_l/3\pi^2\). With \(\bar k^3=k_t^2k_l=\pi^2n_e/2\), this gives \(k_t^2=\bar k^2\gamma^{-1/3}\) and \(k_tk_l=\bar k^2\gamma^{1/6}\). On a (001) face two valleys project as circles and four as ellipses:

\[
\frac{r_0^2}{4}(2k_t^2+4k_tk_l)=\frac{r_0^2\bar k^2}{4}\left(2\gamma^{-1/3}+4\gamma^{1/6}\right).
\]

For \(n_e=10^{20}\) cm\(^{-3}\), \(\bar k^2=0.62\) nm\(^{-2}\), the bracket is 6.4 and the count is 0.46. It is a zero-temperature count, although the Fermi energy is only about \(3k_B\Theta\) at 300 K. Most of it comes from the four valleys centred near 10 nm\(^{-1}\) in the interface plane, which a smooth waist barely couples to; the other two give about 0.08. This count is an estimate for openings that hold many modes, and below one it is not a bound on the conductance: the waist is then small beside the electron wavelength in the silicon, and a wave can be collected from an area larger than the opening. The transmission depends on how the filament opens into the silicon, which is not computed here. The small count is a warning that reflection may be strong, so a plateau at \(G_0\) is not assured with such an electrode.

**Other paths and other physics.** Tunnelling through the intact oxide, with a rough 3.5 eV barrier, adds about \(4\times10^{-13}\,G_0\) per μm² if only the exponential factor is kept. The prefactor can raise this by up to about four times. The figure uses \(m=0.5\,m_e\) and is very sensitive to mass and barrier: with \(0.42\,m_e\) and 3.2 eV it is over a hundred times larger, and with the prefactor the intact oxide then matches the filament's tunnelling leak at an area of about 700 μm². It is negligible beside an open channel, but not necessarily beside the leak. Disorder along the chain of defects, charging of the defects and rearrangement of atoms have not been sized. They can change the transmissions, and the last can change the saddle itself during a measurement.

A resistance near 13 kΩ is therefore consistent with one open channel but does not establish it. In this model the reading gains support if the conductance also stays flat when the saddle is shifted relative to the Fermi level, at a bias and temperature small on the scale of the level spacing. Reflection at the electrodes can spoil this flatness even when one channel is open. The computed values are collected in the numerical output.

## Computed values

```
G0 = 2e^2/h: 77.481 uS
1/G0: 12.906 kohm
mass: 0.5 m_e; hbar wx: 0.4 eV; hbar wp: 1.0 eV
oxide thickness: 3.0 nm
transverse oscillator length: 0.390 nm
classical waist radius at E-V0 = 1.5 eV: 0.676 nm
saddle drop at oxide faces: 1.181 eV
hbar wx/(2 pi): 0.0637 eV; kT at 300 K: 0.0259 eV
10-90 % width of a step: 0.280 eV
E-V0 = 0.0 eV: G/G0 = 1.507e-07
E-V0 = 0.5 eV: G/G0 = 0.00038805
E-V0 = 1.0 eV: G/G0 = 0.5
E-V0 = 1.5 eV: G/G0 = 1.0004
E-V0 = 2.0 eV: G/G0 = 2
E-V0 = 2.5 eV: G/G0 = 3.0004
E-V0 = 3.0 eV: G/G0 = 4.5
E-V0 = 3.5 eV: G/G0 = 6.0004
G at E-V0 = 1.5 eV: 77.51 uS
slope at 1.5 eV / slope at 1.0 eV, hbar wx = 0.4 eV: 0.0047
same ratio, hbar wx = 2.0 eV: 1.359
largest relative error, wave equation vs T: 1.0e-05
largest error in G/G0, lattice vs saddle: 0.0105
chain link 1.0: current*h/(e^2 V) per spin = 1.0000, T(0) = 1.0000
chain link 0.5: current*h/(e^2 V) per spin = 0.6388, T(0) = 0.6400
300 K, E-V0 = 0.0 eV: G/G0 = 2.0094e-07
300 K, E-V0 = 1.0 eV: G/G0 = 0.5
300 K, E-V0 = 1.5 eV: G/G0 = 1.0005
300 K, E-V0 = 2.5 eV: G/G0 = 3.0005
bias 0.1 V, E-V0 = 1.5 eV: I = 7.751 uA, I/(V G0) = 1.0004
  power 0.775 uW, electrode heating 9.12 K
bias 1.0 V, E-V0 = 1.5 eV: I = 80.900 uA, I/(V G0) = 1.0441
  power 80.900 uW, electrode heating 952 K
dI/dV at 1 V: 1.2500 G0
widening length: 2.0 nm; confinement at faces: 0.640 eV
E-V0 = 0.0 eV: G/G0 cut at faces 3.8962e-07, cut and widened 2.1377e-06
E-V0 = 1.5 eV: G/G0 cut at faces 0.9969, cut and widened 1.0031
E-V0 = 2.5 eV: G/G0 cut at faces 2.9932, cut and widened 3.0131
electrode resistivity 1e-06 ohm m, heat conductivity 10.0 W/(m K)
spreading resistance, both sides: 471 ohm = 0.0365 /G0
metal Fermi energy 7.0 eV: modes over waist 21.0
n+ Si, 1e+20 cm^-3: modes over waist 0.46
intact oxide, barrier 3.5 eV: leak 4.0e-13 G0 per um^2
```
